**Hopping sign and ground-state spin on a three-site Hubbard ring**

Two electrons on a three-site ring with hopping energy t and infinite on-site repulsion U have singlet levels −2t, t, t and triplet levels 2t, −t, −t. The ground state is therefore a singlet for t > 0 and a triplet for t < 0, with a gap |t| to the other spin. The program builds the fermion operators as explicit matrices and asserts these levels, the matrix elements between pair states, the ground-state multiplicities and the spin correlations. It also asserts the closed-form singlet levels and the ground-state spin at eight values of U/|t| from 0.05 to 1000. Further assertions show that reversing two hoppings leaves the levels unchanged, that reversing one is equivalent to reversing all three, and that on a four-site ring the overall sign has no effect. For |t| = 2 meV the output gives an infinite-U gap of 2 meV for both signs. At U = 40 meV the gap is 2.716 meV for t > 0 and 1.810 meV for t < 0.

## Program and output

```python
"""
Two electrons on a three-site Hubbard ring, H = -t sum(c+_i c_j + h.c.) + U sum n_up n_dn.
Result under test, for U -> infinity:
    singlet levels -2t, t, t ;  triplet levels 2t, -t, -t (each three spin states),
so the ground state is a singlet for t > 0 and a triplet for t < 0, with gap |t|.
t: hopping energy, U: on-site repulsion. Energies are in meV.
All spectra come from explicit fermion matrices in the full Fock space.
"""
import numpy as np
from scipy.constants import e as charge, k as k_boltzmann


class Ring:
    """Fermion and spin operators for a ring of n sites."""

    def __init__(self, n):
        self.n = n
        modes = 2 * n
        raise_one = np.array([[0.0, 0.0], [1.0, 0.0]])
        parity = np.diag([1.0, -1.0])
        self.create = []
        for m in range(modes):
            op = np.eye(1)
            for q in range(modes):
                factor = parity if q < m else raise_one if q == m else np.eye(2)
                op = np.kron(op, factor)
            self.create.append(op)
        number = [c @ c.T for c in self.create]
        self.total = np.diag(sum(number))
        self.double = sum(number[2*i] @ number[2*i+1] for i in range(n))
        self.sz = [(number[2*i] - number[2*i+1]) / 2 for i in range(n)]
        self.splus = [self.create[2*i] @ self.create[2*i+1].T for i in range(n)]
        sz, sp = sum(self.sz), sum(self.splus)
        self.spin2 = sp.T @ sp + sz @ sz + sz
        self.vacuum = np.zeros(2**modes)
        self.vacuum[0] = 1.0

    def hamiltonian(self, hoppings, U=0.0):
        H = U * self.double
        for i, t in enumerate(hoppings):
            j = (i + 1) % self.n
            for s in (0, 1):
                hop = self.create[2*i+s] @ self.create[2*j+s].T
                H = H - t * (hop + hop.T)
        return H

    def sector(self, exclude_double):
        keep = np.isclose(self.total, 2)
        if exclude_double:
            keep &= np.isclose(np.diag(self.double), 0)
        return np.flatnonzero(keep)

    def spin_levels(self, hoppings, U=None):
        """Singlet and triplet levels; U=None means infinite repulsion."""
        idx = self.sector(U is None)
        block = np.ix_(idx, idx)
        H = self.hamiltonian(hoppings, 0.0 if U is None else U)[block]
        s2, vec = np.linalg.eigh(self.spin2[block])
        result = []
        for value in (0, 2):
            v = vec[:, np.isclose(s2, value, atol=1e-8)]
            result.append(np.linalg.eigvalsh(v.T @ H @ v))
        singlet, triplet = result
        assert len(singlet) + len(triplet) == len(idx)
        copies = triplet.reshape(-1, 3)
        assert np.allclose(copies, copies[:, :1], atol=1e-8)
        return singlet, copies[:, 0]

    def spin_dot(self, i, j):
        flip = self.splus[i] @ self.splus[j].T
        return self.sz[i] @ self.sz[j] + (flip + flip.T) / 2


def singlet_formula(t, U):
    """All six singlet levels of the three-site ring at finite U."""
    r0 = np.sqrt((U + 2*t)**2 + 32*t**2)
    r1 = np.sqrt((U - t)**2 + 8*t**2)
    uniform = [(U - 2*t - r0) / 2, (U - 2*t + r0) / 2]
    pairs = [(U + t - r1) / 2, (U + t + r1) / 2] * 2
    return np.sort(uniform + pairs)


ring = Ring(3)
t_abs = 2.0        # meV, chosen model value
U_finite = 40.0    # meV, chosen model value
c = ring.create
cyclic_pairs = [(0, 1), (1, 2), (2, 0)]

# Pair states built from creation operators
singlets = np.array([(c[2*i] @ c[2*j+1] - c[2*i+1] @ c[2*j]) @ ring.vacuum
                     for i, j in cyclic_pairs]) / np.sqrt(2)
triplets = np.array([c[2*i] @ c[2*j] @ ring.vacuum for i, j in cyclic_pairs])
doubles = np.array([c[2*i] @ c[2*i+1] @ ring.vacuum for i in range(3)])
off_diagonal = np.ones((3, 3)) - np.eye(3)

print(f"Hopping magnitude |t| = {t_abs:.3f} meV")
print(f"Finite repulsion used for comparison U = {U_finite:.3f} meV")
idx = ring.sector(True)
print(f"Number of two-electron states without double occupation = {len(idx)}")

for t in (t_abs, -t_abs):
    H = ring.hamiltonian([t] * 3)
    # Matrix elements between pair states
    HS = singlets @ H @ singlets.T
    HT = triplets @ H @ triplets.T
    assert np.allclose(HS, -t * off_diagonal)
    assert np.allclose(HT, t * off_diagonal)
    HD = singlets @ H @ doubles.T
    touching = np.array([[site in pair for site in range(3)]
                         for pair in cyclic_pairs], dtype=float)
    assert np.allclose(HD, -np.sqrt(2) * t * touching)
    loop_S = HS[0, 1] * HS[1, 2] * HS[2, 0]
    loop_T = HT[0, 1] * HT[1, 2] * HT[2, 0]

    # Infinite-repulsion spectrum from the projected Fock-space matrix
    ES, ET = ring.spin_levels([t] * 3)
    assert np.allclose(ES, np.sort([-2*t, t, t]))
    assert np.allclose(ET, np.sort([2*t, -t, -t]))
    assert (ES[0] < ET[0]) == (t > 0)
    gap = abs(ES[0] - ET[0])
    assert np.isclose(gap, abs(t))
    assert (loop_S < 0) == (ES[0] < ET[0])

    # Ground multiplicity, wave function and spin correlation
    energies, vectors = np.linalg.eigh(H[np.ix_(idx, idx)])
    multiplicity = int(np.sum(np.isclose(energies, energies[0])))
    assert multiplicity == (1 if t > 0 else 3)
    uniform = (singlets if t > 0 else triplets).sum(axis=0) / np.sqrt(3)
    ground_space = vectors[:, :multiplicity]
    weight = np.sum((ground_space.T @ uniform[idx])**2)
    assert np.isclose(weight, 1)
    correlations = [uniform @ ring.spin_dot(i, j) @ uniform
                    for i, j in cyclic_pairs]
    assert np.allclose(correlations, -1/4 if t > 0 else 1/12)
    total_spin2 = uniform @ ring.spin2 @ uniform
    assert np.isclose(total_spin2, 0 if t > 0 else 2)

    # Finite repulsion: closed forms, ground spin and approach to the limit
    for ratio in (0.05, 0.5, 1, 3, 10, 20, 100, 1000):
        fS, fT = ring.spin_levels([t] * 3, ratio * t_abs)
        assert np.allclose(fS, singlet_formula(t, ratio * t_abs), atol=1e-8)
        assert np.allclose(fT, ET, atol=1e-8)
        assert (fS[0] < fT[0] - 1e-6) if t > 0 else (fT[0] < fS[0] - 1e-6)
    U_large = 1e4 * t_abs
    slope = (ring.spin_levels([t]*3, U_large)[0][0] - ES[0]) * U_large / t**2
    # next order in t/U changes the slope by a relative amount near 1e-4
    assert np.isclose(slope, -8 if t > 0 else -2, rtol=1e-3)
    fS, fT = ring.spin_levels([t] * 3, U_finite)

    print(f"--- t = {t:+.3f} meV")
    print("Infinite U singlet levels (meV):", *[f"{x:+.3f}" for x in ES])
    print("Infinite U triplet levels (meV):", *[f"{x:+.3f}" for x in ET])
    print(f"Loop product, singlet = {loop_S:+.3f} meV^3")
    print(f"Loop product, triplet = {loop_T:+.3f} meV^3")
    print(f"Ground-state multiplicity = {multiplicity}")
    print(f"Ground-state <S_i.S_j> per pair = {correlations[0]:+.5f} hbar^2")
    print(f"Infinite U singlet-triplet gap = {gap:.3f} meV")
    print(f"Finite U lowest singlet = {fS[0]:+.4f} meV")
    print(f"Finite U lowest triplet = {fT[0]:+.4f} meV")
    print(f"Finite U singlet-triplet gap = {abs(fS[0]-fT[0]):.4f} meV")
    print(f"Large-U coefficient of t^2/U in lowest singlet = {slope:+.3f}")

# Without repulsion and with t < 0, the lowest singlet and triplet coincide
free_S, free_T = ring.spin_levels([-t_abs] * 3, 0.0)
assert np.allclose(free_S[:3], -2 * t_abs) and np.isclose(free_T[0], -2 * t_abs)
assert free_S[3] > free_S[2] + 0.1 * t_abs

# For three hoppings of equal magnitude, only the sign of their product matters
def same(a, b):
    return all(np.allclose(x, y, atol=1e-8) for x, y in zip(a, b))

plus = ring.spin_levels([t_abs] * 3)
minus = ring.spin_levels([-t_abs] * 3)
assert same(ring.spin_levels([-t_abs, -t_abs, t_abs]), plus)
assert same(ring.spin_levels([-t_abs, t_abs, t_abs]), minus)
assert not same(plus, minus)

# Contrast: on a four-site ring the overall hopping sign has no effect
square = Ring(4)
square_plus = square.spin_levels([t_abs] * 4)
square_minus = square.spin_levels([-t_abs] * 4)
assert same(square_plus, square_minus)
change = max(np.max(np.abs(a - b)) for a, b in zip(plus, minus))
print("--- Effect of the hopping sign and conversion of the gap")
print(f"Three-site ring: largest level change under t -> -t = {change:.3f} meV")

gap_joule = abs(plus[0][0] - plus[1][0]) * 1e-3 * charge
print(f"Infinite U gap = {gap_joule:.4e} J")
print(f"Infinite U gap divided by Boltzmann constant = {gap_joule/k_boltzmann:.2f} K")
print("no test failed")
```

Running it gives:

```
Hopping magnitude |t| = 2.000 meV
Finite repulsion used for comparison U = 40.000 meV
Number of two-electron states without double occupation = 12
--- t = +2.000 meV
Infinite U singlet levels (meV): -4.000 +2.000 +2.000
Infinite U triplet levels (meV): -2.000 -2.000 +4.000
Loop product, singlet = -8.000 meV^3
Loop product, triplet = +8.000 meV^3
Ground-state multiplicity = 1
Ground-state <S_i.S_j> per pair = -0.25000 hbar^2
Infinite U singlet-triplet gap = 2.000 meV
Finite U lowest singlet = -4.7156 meV
Finite U lowest triplet = -2.0000 meV
Finite U singlet-triplet gap = 2.7156 meV
Large-U coefficient of t^2/U in lowest singlet = -7.998
--- t = -2.000 meV
Infinite U singlet levels (meV): -2.000 -2.000 +4.000
Infinite U triplet levels (meV): -4.000 +2.000 +2.000
Loop product, singlet = +8.000 meV^3
Loop product, triplet = -8.000 meV^3
Ground-state multiplicity = 3
Ground-state <S_i.S_j> per pair = +0.08333 hbar^2
Infinite U singlet-triplet gap = 2.000 meV
Finite U lowest singlet = -2.1896 meV
Finite U lowest triplet = -4.0000 meV
Finite U singlet-triplet gap = 1.8104 meV
Large-U coefficient of t^2/U in lowest singlet = -2.000
--- Effect of the hopping sign and conversion of the gap
Three-site ring: largest level change under t -> -t = 4.000 meV
Infinite U gap = 3.2044e-22 J
Infinite U gap divided by Boltzmann constant = 23.21 K
no test failed
```
